# The dimer-to-atom pressure ratio for congruent free evaporation: a program that tests the result

```python
"""Congruent free evaporation of AB(solid) into A atoms and B2 dimers.

Result under test: equal loss of A and B atoms requires
    p_dimer / p_atom = r = (1/2) sqrt(m_dimer / m_atom).
Pressures are those of vapour in balance with the surface, in bar.
K = p_atom sqrt(p_dimer) is the equilibrium constant (standard pressure 1 bar).
Fluxes are computed by quadrature over a Maxwell distribution and compared
with closed formulas. Example: GaAs with rough thermochemical inputs.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from pyscf.data.elements import MASSES

KB, R, U = const.k, const.R, const.atomic_mass
BAR_TO_TORR = const.bar / const.torr


@lru_cache(maxsize=None)
def half_moment(mass, temperature, power):
    """Integral of v**power over outgoing normal velocities, per molecule."""
    s = np.sqrt(KB * temperature / (mass * U))
    value = quad(lambda x: x**power * np.exp(-x*x/2) / np.sqrt(2*np.pi),
                 0, 12, epsabs=1e-13, epsrel=1e-12)[0]
    return value * s**power


def flux(pressure, mass, temperature):
    """Molecules per m^2 and s; pressure in bar, mass in atomic mass units."""
    density = pressure * const.bar / (KB * temperature)
    return density * half_moment(mass, temperature, 1)


def required_ratio(m_atom, m_dimer):
    return 0.5 * np.sqrt(m_dimer / m_atom)


def equilibrium_constant(enthalpy, entropy, temperature):
    return np.exp(entropy / R - enthalpy / (R * temperature))


def congruent_state(K, m_atom, m_dimer, temperature,
                    alpha_dimer=1.0, K_tetramer=0.0, K_monomer=0.0):
    """Root of the atom balance; returns atom and dimer pressures in bar."""
    def log_loss_ratio(log_p):
        p2 = np.exp(log_p)
        loss_a = flux(K / np.sqrt(p2), m_atom, temperature)
        loss_b = 2 * alpha_dimer * flux(p2, m_dimer, temperature)
        loss_b += 4 * flux(K_tetramer * p2**2, 2*m_dimer, temperature)
        loss_b += flux(np.sqrt(K_monomer * p2), m_dimer/2, temperature)
        return np.log(loss_b / loss_a)
    p2 = np.exp(brentq(log_loss_ratio, -100, 5, xtol=1e-13, rtol=1e-14))
    return K / np.sqrt(p2), p2


# Inputs: library masses, illustrative thermochemistry for GaAs. Tabulated data
# give a lower H, near 450 kJ/mol, and so much higher pressures and loss rates.
m_ga, m_as = float(MASSES[31]), float(MASSES[33])
m_as2 = 2 * m_as
T = 850.0
H, S = 475e3, 215.0            # GaAs(s) -> Ga(g) + 1/2 As2(g)
H_liq, S_liq = 278e3, 104.0    # Ga(l) -> Ga(g)
dH_error = 5e3
H4_low, H4_high, S4 = -230e3, -300e3, -150.0   # 2 As2 -> As4
H1, S1 = 385e3, 115.0          # As2 -> 2 As
lattice = 0.565e-9             # cubic cell edge, four GaAs pairs per cell
diameter = 0.5e-9              # collision diameter
alpha = 0.5                    # As2 evaporation coefficient relative to Ga
T_hot = 1000.0

# Kinetic flux, one-sided density and one-sided momentum flux
for mass in (m_ga, m_as2):
    p_pa = 1e-9 * const.bar
    formula = p_pa / np.sqrt(2*np.pi * mass*U * KB*T)
    assert np.isclose(flux(1e-9, mass, T), formula, rtol=1e-9)
    assert np.isclose(half_moment(mass, T, 0), 0.5, rtol=1e-9)
    momentum = p_pa / (KB*T) * mass*U * half_moment(mass, T, 2)
    assert np.isclose(momentum, p_pa/2, rtol=1e-9)

# The required ratio, for several mass pairs and temperatures
for ma, m2, temp in ((m_ga, m_as2, T), (115.0, 62.0, 700.0),
                     (10.0, 250.0, 1200.0)):
    for K_test in (1e-18, 1e-9):
        pa, p2 = congruent_state(K_test, ma, m2, temp)
        r_test = required_ratio(ma, m2)
        assert np.isclose(p2/pa, r_test, rtol=1e-9)
        assert np.isclose(pa, (K_test/np.sqrt(r_test))**(2/3), rtol=1e-9)

r = required_ratio(m_ga, m_as2)
K = equilibrium_constant(H, S, T)
p_ga, p_as2 = congruent_state(K, m_ga, m_as2, T)
j_ga, j_as2 = flux(p_ga, m_ga, T), flux(p_as2, m_as2, T)

# Loss ratio when the closed-vessel pressure ratio 1/2 is imposed
closed_loss = 2*flux(0.5*p_ga, m_as2, T) / flux(p_ga, m_ga, T)
assert np.isclose(closed_loss, 0.5/r, rtol=1e-9)


# Minimum of total molecular flux, and minimum of total pressure
def ratio_at_minimum(total):
    fit = minimize_scalar(lambda y: np.log(total(K/np.exp(y/2), np.exp(y))),
                          bounds=(-60, -5), method="bounded",
                          options={"xatol": 1e-10, "maxiter": 1000})
    return np.exp(fit.x) / (K / np.exp(fit.x/2))


ratio_min_flux = ratio_at_minimum(
    lambda pa, p2: flux(pa, m_ga, T) + flux(p2, m_as2, T))
ratio_min_pressure = ratio_at_minimum(lambda pa, p2: pa + p2)
# An argument at a flat minimum is found only to about sqrt(machine epsilon)
assert np.isclose(ratio_min_flux, r, rtol=1e-5)
assert np.isclose(ratio_min_pressure, 0.5, rtol=1e-5)

# Approach to congruence: u = B surplus / s0 in a uniform slab
s0, p_ref = 1e17, 1e-12


def surplus_rate(t, u):
    p2 = p_ref * np.exp(2*u[0])
    pa = K / np.sqrt(p2)
    return [(flux(pa, m_ga, T) - 2*flux(p2, m_as2, T)) / s0]


def evolve(u_start, duration):
    run = solve_ivp(surplus_rate, (0, duration), [u_start], method="LSODA",
                    rtol=1e-10, atol=1e-13)
    assert run.success
    return run.y[0, -1]


tau = s0 / (3*j_ga)
start_factors = (20.0, 1/20.0)
final_ratios = []
for factor in start_factors:
    u_end = evolve(0.5*np.log(factor), 60*tau)
    p2_end = p_ref * np.exp(2*u_end)
    final_ratios.append(p2_end / (K/np.sqrt(p2_end)))
assert np.allclose(final_ratios, r, rtol=1e-6)
u_c = 0.5*np.log(p_as2/p_ref)
remaining = (evolve(u_c + 1e-4, tau) - u_c) / 1e-4
assert np.isclose(remaining, np.exp(-1), rtol=1e-3)


# Apparent activation energy of the congruent flux
def log_flux(inverse_t):
    temp = 1/inverse_t
    pa, _ = congruent_state(equilibrium_constant(H, S, temp),
                            m_ga, m_as2, temp)
    return np.log(flux(pa, m_ga, temp))


step = 1e-6
E_app = -R*(log_flux(1/T + step) - log_flux(1/T - step)) / (2*step)
assert np.isclose(E_app, 2*H/3 - R*T/2, rtol=1e-5)


# Temperature limit set by liquid gallium
def liquid_pressure(temp):
    return equilibrium_constant(H_liq, S_liq, temp)


def saturation(temp, enthalpy):
    k_here = equilibrium_constant(enthalpy, S, temp)
    return congruent_state(k_here, m_ga, m_as2, temp)[0]/liquid_pressure(temp)


limits = []
for enthalpy in (H - dH_error, H, H + dH_error):
    root = brentq(lambda temp: np.log(saturation(temp, enthalpy)), 600, 1500)
    formula = (2*enthalpy/3 - H_liq) / (2*S/3 - S_liq - R*np.log(r)/3)
    assert np.isclose(root, formula, rtol=1e-8)
    limits.append(root)
sat = saturation(T, H)
sat_low = saturation(T, H - dH_error)
assert sat < 1 and sat_low < 1

# Above the limit liquid gallium pins the gallium pressure
p_pinned = liquid_pressure(T_hot)
p2_pinned = (equilibrium_constant(H, S, T_hot) / p_pinned)**2
hot_loss = 2*flux(p2_pinned, m_as2, T_hot) / flux(p_pinned, m_ga, T_hot)
assert np.isclose(hot_loss, saturation(T_hot, H)**3, rtol=1e-8)
assert T_hot > limits[1] and hot_loss > 1

# Neglected species: tetramers and monomers of arsenic
K1 = equilibrium_constant(H1, S1, T)
species = []
for H4 in (H4_low, H4_high):
    K4 = equilibrium_constant(H4, S4, T)
    pa, p2 = congruent_state(K, m_ga, m_as2, T, K_tetramer=K4, K_monomer=K1)
    x4, x1 = K4*p2, np.sqrt(K1/p2)
    assert np.isclose(p2/pa, r/(1 + np.sqrt(2)*x4 + x1/np.sqrt(2)), rtol=1e-8)
    species.append((x4, x1, p2/pa))

# Unequal evaporation coefficients
pa_alpha, p2_alpha = congruent_state(K, m_ga, m_as2, T, alpha_dimer=alpha)
assert np.isclose(p2_alpha/pa_alpha, r/alpha, rtol=1e-9)
assert np.isclose(pa_alpha/p_ga, alpha**(1/3), rtol=1e-9)

pair_density = 4 / lattice**3
loss_nm_h = j_ga / pair_density * 1e9 * 3600
free_path = KB*T / (np.sqrt(2)*np.pi*diameter**2*(p_ga + p_as2)*const.bar)

print(f"Ga atomic mass: {m_ga:.3f} u")
print(f"As2 mass: {m_as2:.3f} u")
print(f"mass ratio As2/Ga: {m_as2/m_ga:.4f}")
print(f"required pressure ratio r: {r:.4f}")
print(f"ratio from atom balance: {p_as2/p_ga:.4f}")
print(f"temperature: {T:.0f} K")
print(f"rough H, S of GaAs evaporation: {H/1e3:.0f} kJ/mol, {S:.0f} J/mol/K")
print(f"rough H_v, S_v of Ga: {H_liq/1e3:.0f} kJ/mol, {S_liq:.0f} J/mol/K")
print(f"K: {K:.3e} bar^1.5")
print(f"congruent Ga pressure: {p_ga*BAR_TO_TORR:.3e} Torr")
print(f"congruent As2 pressure: {p_as2*BAR_TO_TORR:.3e} Torr")
print(f"congruent Ga pressure: {p_ga:.3e} bar")
print(f"Ga flux: {j_ga/1e4:.3e} atoms/cm2/s")
print(f"As2 flux: {j_as2/1e4:.3e} dimers/cm2/s")
print(f"rough cell edge: {lattice*1e9:.3f} nm")
print(f"GaAs pair density: {pair_density/1e6:.3e} /cm3")
print(f"thickness loss: {loss_nm_h:.3f} nm/h")
print(f"B/A atom loss at pressure ratio 1/2: {closed_loss:.4f}")
print(f"pressure ratio at minimum total flux: {ratio_min_flux:.4f}")
print(f"pressure ratio at minimum total pressure: {ratio_min_pressure:.4f}")
print(f"slab model s0: {s0/1e4:.1e} /cm2")
print(f"slab model p_2 at s = 0: {p_ref*BAR_TO_TORR:.3e} Torr")
print(f"slab relaxation time s0/(3 J_A): {tau:.2f} s")
print(f"deviation left after that time: {remaining:.4f}")
for factor, final in zip(start_factors, final_ratios):
    print(f"start p_2 factor {factor:.2f}, final ratio: {final:.4f}")
print(f"apparent activation energy: {E_app/1e3:.2f} kJ/mol")
print(f"apparent activation energy: {E_app/const.N_A/const.e:.3f} eV")
print(f"liquid Ga pressure at {T:.0f} K: "
      f"{liquid_pressure(T)*BAR_TO_TORR:.3e} Torr")
print(f"Ga saturation p_A/p_liquid: {sat:.3f}")
print(f"Ga saturation with H lower by 5 kJ/mol: {sat_low:.3f}")
for shift, limit in zip((-dH_error, 0, dH_error), limits):
    print(f"T_c with H shifted {shift/1e3:+.0f} kJ/mol: {limit:.0f} K")
print(f"As/Ga atom loss over liquid Ga at {T_hot:.0f} K: {hot_loss:.3f}")
print(f"rough S of 2 As2 -> As4: {S4:.0f} J/mol/K")
print(f"rough H, S of As2 -> 2 As: {H1/1e3:.0f} kJ/mol, {S1:.0f} J/mol/K")
for H4, (x4, x1, ratio) in zip((H4_low, H4_high), species):
    print(f"As4 enthalpy {H4/1e3:.0f} kJ/mol: p_4/p_2 = {x4:.2e}")
    print(f"  p_1/p_2 = {x1:.2e}, corrected ratio = {ratio:.4f}")
print(f"As2 relative evaporation coefficient: {alpha:.2f}")
print(f"  required ratio then: {p2_alpha/pa_alpha:.4f}")
print(f"  Ga flux relative to equal coefficients: {pa_alpha/p_ga:.4f}")
print(f"rough collision diameter: {diameter*1e9:.1f} nm")
print(f"mean free path: {free_path/1e3:.1f} km")
print("every check passed")
```

Running it gives:

```
Ga atomic mass: 69.723 u
As2 mass: 149.843 u
mass ratio As2/Ga: 2.1491
required pressure ratio r: 0.7330
ratio from atom balance: 0.7330
temperature: 850 K
rough H, S of GaAs evaporation: 475 kJ/mol, 215 J/mol/K
rough H_v, S_v of Ga: 278 kJ/mol, 104 J/mol/K
K: 1.099e-18 bar^1.5
congruent Ga pressure: 8.857e-10 Torr
congruent As2 pressure: 6.492e-10 Torr
congruent Ga pressure: 1.181e-12 bar
Ga flux: 1.278e+11 atoms/cm2/s
As2 flux: 6.390e+10 dimers/cm2/s
rough cell edge: 0.565 nm
GaAs pair density: 2.218e+22 /cm3
thickness loss: 0.207 nm/h
B/A atom loss at pressure ratio 1/2: 0.6821
pressure ratio at minimum total flux: 0.7330
pressure ratio at minimum total pressure: 0.5000
slab model s0: 1.0e+13 /cm2
slab model p_2 at s = 0: 7.501e-10 Torr
slab relaxation time s0/(3 J_A): 26.08 s
deviation left after that time: 0.3679
start p_2 factor 20.00, final ratio: 0.7330
start p_2 factor 0.05, final ratio: 0.7330
apparent activation energy: 313.13 kJ/mol
apparent activation energy: 3.245 eV
liquid Ga pressure at 850 K: 1.675e-09 Torr
Ga saturation p_A/p_liquid: 0.529
Ga saturation with H lower by 5 kJ/mol: 0.848
T_c with H shifted -5 kJ/mol: 879 K
T_c with H shifted +0 kJ/mol: 962 K
T_c with H shifted +5 kJ/mol: 1045 K
As/Ga atom loss over liquid Ga at 1000 K: 1.735
rough S of 2 As2 -> As4: -150 J/mol/K
rough H, S of As2 -> 2 As: 385 kJ/mol, 115 J/mol/K
As4 enthalpy -230 kJ/mol: p_4/p_2 = 1.72e-06
  p_1/p_2 = 1.61e-03, corrected ratio = 0.7322
As4 enthalpy -300 kJ/mol: p_4/p_2 = 3.34e-02
  p_1/p_2 = 1.63e-03, corrected ratio = 0.6991
As2 relative evaporation coefficient: 0.50
  required ratio then: 1.4660
  Ga flux relative to equal coefficients: 0.7937
rough collision diameter: 0.5 nm
mean free path: 51.6 km
every check passed
```
